Dielectric relaxation charge loss in a DRAM cell

CONVENTIONS AND MODEL

– Storage capacitor: linear, no leakage. Prompt capacitance C₀ in parallel with many series RC branches.
– Branch k: resistance R_k, capacitance c_k, relaxation time τ_k = R_k c_k, charge q_k on c_k.
– V: voltage of the storage node against the common plate. i: total current into the branches.
– Sinusoids vary as exp(jωt). Complex capacitance C* = I/(jωV) = C′ − jC″. Loss tangent tan δ = C″/C′.
– Voltage steps are instantaneous and occur at t = 0. ln is the natural logarithm.
– "First order" means first order in the ratio of branch strength to capacitance, at fixed times.

PROBLEM 1. One branch

A branch has settled at an old voltage. At t = 0 the voltage steps by U to a new, constant value V. Find the branch charge and current. Find the branch's complex capacitance.

Solution.
Voltage across R_k is V − q_k/c_k, so

  τ_k dq_k/dt = c_k V − q_k.  (1)

Initial charge: c_k (V − U). Hence

  q_k(t) = c_k V − c_k U exp(−t/τ_k),
  i_k(t) = (c_k U/τ_k) exp(−t/τ_k).  (2)

The current depends on the step U, not on the final voltage V.

Sinusoidal drive: the branch impedance is R_k + 1/(jωc_k). Dividing its admittance by jω gives

  C*_k = c_k/(1 + jωτ_k).  (3)

Real part: c_k/(1 + ω²τ_k²). Loss part: C″_k = c_k ωτ_k/(1 + ω²τ_k²).

PROBLEM 2. Many branches, log-uniform in τ

Let the branch capacitance in an interval d ln τ be A d ln τ for τ₁ < τ < τ₂, and zero outside. A is a capacitance. Find the current after a step U.

Solution.
Replace c_k in (2) by A dτ/τ and integrate:

  i(t) = A U ∫ exp(−t/τ) dτ/τ²,  from τ₁ to τ₂.

Put y = 1/τ, so dτ/τ² = −dy. The integrand becomes exp(−ty), and

  i(t) = (A U/t) [exp(−t/τ₂) − exp(−t/τ₁)].  (4)

Inside the window τ₁ ≪ t ≪ τ₂ the first exponential tends to 1, the second to 0:

  i(t) = a U/t,  a = A.  (5)

This is the Curie–von Schweidler law with exponent 1. Its prefactor is the branch capacitance per unit of ln τ.

Charge passed between two times in the window:

  ∫ i dt = a U ln(t_b/t_a).  (6)

Each decade of time carries the same charge, a U ln 10.

PROBLEM 3. The same spectrum at frequency ω

Find C′ and C″ for the spectrum of Problem 2. Find the slope of C′ against ln ω.

Solution.
Sum the loss parts of (3):

  C″ = A ∫ ω dτ/(1 + ω²τ²) = A [arctan(ωτ₂) − arctan(ωτ₁)].  (7)

Sum the real parts and add C₀. An antiderivative of 1/[τ(1 + ω²τ²)] is −½ ln[1 + 1/(ωτ)²]. So

  C′ = C₀ + (A/2) ln{[1 + 1/(ωτ₁)²]/[1 + 1/(ωτ₂)²]}.  (8)

Differentiate:

  −dC′/d ln ω = A {1/[1 + (ωτ₁)²] − 1/[1 + (ωτ₂)²]}.  (9)

Window in frequency: ωτ₁ ≪ 1 ≪ ωτ₂. There

  C″ = πA/2,  −dC′/d ln ω = A.  (10)

C″ is flat. C′ falls linearly in ln ω.

PROBLEM 4. The prefactor from the loss tangent

Express a through C′ and tan δ. Evaluate a/C′ for tan δ = 0.006, and the fractional fall of C′ per decade of frequency.

Solution.
From (5) and (10), a = A = (2/π) C″. With C″ = C′ tan δ:

  a = −dC′/d ln ω = (2/π) C′ tan δ.  (11)

C′ and tan δ are taken at the same frequency. Three quantities give the same constant: the step current, the slope of C′, the loss.

Numbers:
  a/C′ = (2/π) tan δ = 0.00382.
  Fall of C′ per decade, to first order: (a/C′) ln 10 = 0.880 percent.

PROBLEM 5. What a reversed cell still has to absorb

The two bits are stored as V = +V_s and V = −V_s. A cell has rested at −V_s until all branches settled. At t = 0 it is written to +V_s, and the voltage is kept there. How much charge do the branches take up between the end of the write, t_w, and a later time t? Assume τ₁ ≪ t_w < t ≪ τ₂.

Solution.
The step is U = V_s − (−V_s), twice the stored voltage. From (2),

  q_k(t) = c_k V_s [1 − 2 exp(−t/τ_k)].

Uptake after t_w:

  q_k(t) − q_k(t_w) = c_k U [exp(−t_w/τ_k) − exp(−t/τ_k)].

Sum over the spectrum. In the window the limits may be taken as 0 and ∞:

  J(t) = ∫ [exp(−t_w/τ) − exp(−t/τ)] dτ/τ.

J(t_w) = 0 and dJ/dt = ∫ exp(−t/τ) dτ/τ² = 1/t. Therefore J = ln(t/t_w), and

  Δq = A U ln(t/t_w).  (12)

This agrees with (6). Branches with τ well below t_w filled during the write and add nothing. Branches with τ well above t have barely started. The charge goes to those in between.

PROBLEM 6. The isolated cell

At t_w the access transistor opens and the node floats for a hold time t_h ≫ t_w. Find the voltage drop D to first order. Express it as a fraction of the step and as a fraction of the stored level.

Solution.
No charge leaves the node. What the branches take, C₀ must give:

  C₀ D(t) = Σ [q_k(t) − q_k(t_w)].  (13)

The right side is already proportional to A. Changing V by D inside (1) alters it at order A². To first order the uptake is therefore (12), the one at constant voltage.

Elapsed time at the end of the hold: t = t_w + t_h, so ln(t/t_w) → ln(t_h/t_w) for t_h ≫ t_w.

C₀ and C′ differ by a term proportional to A, see (8). To first order either may stand in the denominator; call it C. With (11):

  D/U = (2/π) tan δ ln(t_h/t_w).  (14)

Take the readable charge as Q = C V. Then ΔQ = C D, and (14) is the loss relative to C U.

Relative to the stored charge Q = C V_s, a full reversal, where U/V_s = 2, gives

  ΔQ/Q = (4/π) tan δ ln(t_h/t_w).  (15)

The factor 2 between (14) and (15) is the ratio of step to stored level. A cell rewritten with the value at which it had settled has U = 0 and no relaxation loss.

Link to dispersion: by (10), C′(1/t_h) − C′(1/t_w) = A ln(t_h/t_w). Divided by C this equals (14). The fractional loss per step is the fractional rise of capacitance between ω = 1/t_w and ω = 1/t_h.

PROBLEM 7. Bounds beyond first order

Keep the feedback of D on the branches. Bound D(t) from above and below. Let D₁(t) be the drop computed with the uptake at constant voltage.

Solution.
Step 1: D ≥ 0. At isolation the node is at V_s and every branch capacitor is at or below V_s. Resistors carry charge from higher to lower voltage. The highest voltage in the network cannot rise, so V ≤ V_s.

Step 2: split the branch charge. Write q_k = (charge at constant voltage) − p_k. Equation (1) gives

  τ_k dp_k/dt = c_k D − p_k,  p_k(t_w) = 0.

Since D ≥ 0, also p_k ≥ 0. Insert in (13):

  C₀ D = C₀ D₁ − Σ p_k.  (16)

Hence D ≤ D₁.

Step 3: bound p_k. D₁ grows with time, so up to time t the drive obeys D ≤ D₁(t). Then

  p_k(t) ≤ c_k D₁(t) [1 − exp(−t_h/τ_k)].

Sum over the spectrum and define

  H = ∫ [1 − exp(−t_h/τ)] dτ/τ,  from τ₁ to τ₂.

Result:

  D₁ (1 − A H/C₀) ≤ D ≤ D₁.  (17)

For the finite spectrum and a full reversal,

  D₁ = U (A/C₀) G,  G = ∫ [exp(−t_w/τ) − exp(−t/τ)] dτ/τ,  from τ₁ to τ₂.  (18)

PROBLEM 8. A (Ba,Sr)TiO₃ storage film

A (Ba,Sr)TiO₃ film has tan δ = 0.006. Write time 10 ns, hold time 64 ms. Model the film by the log-uniform spectrum, with both times inside its window.

(a) Find the loss per step and for a full reversal.
(b) Find the voltage drop for an assumed stored level V_s = 0.5 V.
(c) When has half of the loss occurred? What does a ten times shorter hold save?
(d) Which tan δ keeps the reversal loss at 5 percent of the stored charge?
(e) Test the first-order result with assumed spectrum limits τ₁ = 0.1 ns and τ₂ = 10 s. Take tan δ as the value at ω = 1/t_w.

Solution.

(a) ln(t_h/t_w) = 15.7.
  Per step, (14): D/U = 5.99 percent.
  Full reversal, (15): ΔQ/Q = 12.0 percent.

(b) D = U × (D/U) = 59.9 mV. The drop arises with no leakage in the model.

(c) The loss is linear in ln t. Half of it is reached at the geometric mean of the two times:

  t = √(t_w t_h) = 0.0253 ms.

A ten times shorter hold saves (4/π) tan δ ln 10 = 1.76 percent of the stored charge. The remaining loss is 10.2 percent. Shortening the hold acts through a logarithm; lowering tan δ acts in proportion.

(d) Solve (15) for the loss tangent, with b the allowed fraction:

  tan δ = πb/[4 ln(t_h/t_w)] = 0.00251.

(e) First find A/C₀. Let Θ be the bracket in (7), and Λ the logarithm in (8) including its factor ½, both at ω = 1/t_w. Then

  tan δ = (A/C₀)Θ/[1 + (A/C₀)Λ],
  A/C₀ = tan δ/(Θ − Λ tan δ) = 0.00391.

The integrals of Problem 7 are G = 15.7 and H = 20.8. The bounds (17) become

  11.3 percent ≤ D/V_s ≤ 12.3 percent.

The first-order value from (a) lies between them.

Direct solution of the same network: put κ = A/C₀, r₁ = 1/τ₁, r₂ = 1/τ₂, and count time from isolation. By (16) and the equation for p_k, the Laplace transform of D/V_s, with variable z, is N/[z(1 + K)], where

  N(z) = 2κ ∫ exp(−ut_w) du/(u + z),  from r₂ to r₁,
  K(z) = κ ∫ du/(u + z) = κ ln[(r₁ + z)/(r₂ + z)].

The transform has a pole at z = 0 and a cut at z = −λ, r₂ < λ < r₁. Off the real axis Im K ≠ 0, and for z > −r₂ K is positive, so 1 + K has no zero there. It has one zero at z < −r₁. At this zero |N| ≤ 2|K| = 2 and |z dK/dz| ≥ κ[exp(1/κ) − 1] ≥ 1, so its term in D/V_s is at most 2 exp(−t_h/τ₁) in magnitude and is dropped.

On the cut, with Ei the exponential integral, define

  L = ln[(r₁ − λ)/(λ − r₂)],
  P = Ei[−(r₁ − λ)t_w] − Ei[(λ − r₂)t_w].

On its upper side K = κ(L − jπ) and N = 2κ exp(−λt_w)(P − jπ). The pole at z = 0 and the two sides of the cut give, at the end of the hold,

  D/V_s = N(0)/[1 + K(0)] − 2κ ∫ exp[−λ(t_w + t_h)] W dλ/λ,  from r₂ to r₁,
  W = [1 + κ(L − P)]/[(1 + κL)² + π²κ²].

Numerical integration, with −L as the variable, gives

  D/V_s = 11.3 percent.

Formula (15) exceeds this by 5.6 percent of the loss. The feedback of Problem 7 accounts for the sign: a falling node voltage draws less charge into the branches.

Result for the stated film and times, to first order: 5.99 percent of the voltage step, or 12.0 percent of the stored charge after a full reversal.